# Logarithmic growth of the one-dimensional electron susceptibility at twice the Fermi wavevector: verification in Python

```python
"""Static susceptibility of one-dimensional free electrons at q = 2 kF.

Result under test (hbar = m = 1, T means kB*T, two spins, fixed density):
  pi*kF*Pi(2kF,T) = ln(8 exp(gamma)/(pi t)) - c t^2 + O(t^4),  t = T/eF,
  c = pi^2/48 + 7 pi^2 zeta(3)/576.
Pi is positive: a potential energy V cos(qx) induces density -Pi V cos(qx).
kF: Fermi wavevector, eF = kF^2/2, mu: chemical potential,
gamma: Euler's constant, zeta: Riemann's function.
Energies are in hartree and lengths in bohr unless a name says otherwise.
"""
import numpy as np
import mpmath as mp
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit, zeta

PC = constants.physical_constants
HARTREE_PER_K = PC["kelvin-hartree relationship"][0]
EV = PC["Hartree energy in eV"][0]
BOHR_NM = PC["Bohr radius"][0] * 1e9
PER_EV_NM = 1 / (EV * BOHR_NM)

kF = 0.5
eF = kF**2 / 2
q_peak = 2 * kF
GX, GW = np.polynomial.legendre.leggauss(24)


def graded_nodes(edges, width, top):
    """Gauss nodes on [0, top], panels refined around the thermal edges."""
    count = int(np.ceil(np.log2(top / width))) + 1
    offsets = width * 2.0**np.arange(count)
    points = [np.array([0.0, top])]
    for edge in edges:
        points += [np.array([edge]), edge + offsets, edge - offsets]
    points = np.unique(np.clip(np.concatenate(points), 0, top))
    half = np.diff(points) / 2
    middle = (points[1:] + points[:-1]) / 2
    x = (middle[:, None] + half[:, None] * GX).ravel()
    return x, (half[:, None] * GW).ravel()


def fermi(k, T, mu):
    return expit((mu - k**2 / 2) / T)


def chemical_potential(T):
    """mu that keeps the density at 2 kF/pi."""
    def excess(mu):
        k_mu = np.sqrt(2 * mu)
        width = T / k_mu
        k, weight = graded_nodes([k_mu], width, k_mu + 64 * width)
        return weight @ fermi(k, T, mu) - kF
    return brentq(excess, 0.8 * eF, 1.5 * eF, xtol=1e-16, rtol=1e-14)


def susceptibility(q, T, mu):
    """Direct quadrature; p is the wavevector measured from -q/2."""
    k_mu = np.sqrt(2 * mu)
    width = T / k_mu
    top = k_mu + q / 2 + 64 * width
    p, weight = graded_nodes([abs(k_mu - q / 2), k_mu + q / 2], width, top)
    difference = fermi(p - q / 2, T, mu) - fermi(p + q / 2, T, mu)
    return 2 / (np.pi * q) * (weight @ (difference / p))


def zero_temperature(q, k_fermi):
    return 2 / (np.pi * q) * np.log(abs((q + 2 * k_fermi)
                                        / (q - 2 * k_fermi)))


def log_law(T):
    return np.log(8 * np.exp(np.euler_gamma) * eF / (np.pi * T)) / (np.pi * kF)


# Response from diagonalization in a weak cosine potential
T_test = 0.01
mu_test = chemical_potential(T_test)
V = 1e-4
k_zone = -kF + q_peak * (np.arange(400) + 0.5) / 400
harmonics = np.arange(-4, 5)
H = np.zeros((400, 9, 9))
for i, m in enumerate(harmonics):
    H[:, i, i] = (k_zone + m * q_peak)**2 / 2
H0 = H.copy()
for i in range(8):
    H[:, i, i + 1] = H[:, i + 1, i] = V / 2
E, C = np.linalg.eigh(H)
E0 = np.linalg.eigvalsh(H0)
dk = q_peak / 400
cosine_weight = 2 * np.sum(C[:, :-1, :] * C[:, 1:, :], axis=1)
induced = np.sum(expit((mu_test - E) / T_test) * cosine_weight) * dk / np.pi
pi_diag = -induced / V
grand = [-T_test * dk / np.pi * np.sum(np.logaddexp(0, (mu_test - e) / T_test))
         for e in (E, E0)]
pi_energy = -4 * (grand[0] - grand[1]) / V**2
pi_quad = susceptibility(q_peak, T_test, mu_test)
assert abs(pi_diag / pi_quad - 1) < 1e-3   # nonlinear error is of order (V/T)^2
assert abs(pi_energy / pi_quad - 1) < 1e-3

# Thermal average of the zero-temperature logarithm
def averaged(m):
    w = 1 / (4 * T_test * np.cosh((m - mu_test) / (2 * T_test))**2)
    return w * zero_temperature(q_peak, np.sqrt(2 * m))


pi_average = (quad(averaged, 0, eF, limit=300)[0]
              + quad(averaged, eF, eF + 40 * T_test, limit=300)[0])
assert abs(pi_average / pi_quad - 1) < 1e-6

# The two constants of the thermal average
log_mean = float(mp.quad(lambda x: mp.log(x) / (2 * mp.cosh(x / 2)**2),
                         [0, 1, 10, 80]))
curvature = float(mp.quad(lambda x: mp.tanh(x / 2)
                          / (2 * x * mp.cosh(x / 2)**2), [0, 1, 10, 80]))
assert abs(log_mean - (np.log(np.pi / 2) - np.euler_gamma)) < 1e-10
assert abs(curvature - 7 * zeta(3) / (2 * np.pi**2)) < 1e-10

# Quadratic correction and shift of the chemical potential
c_formula = np.pi**2 / 48 + 7 * np.pi**2 * zeta(3) / 576
t_small = 0.01
T_small = t_small * eF
mu_small = chemical_potential(T_small)
c_numeric = (np.pi * kF * (log_law(T_small)
             - susceptibility(q_peak, T_small, mu_small)) / t_small**2)
shift_numeric = (mu_small / eF - 1) / t_small**2
assert abs(c_numeric - c_formula) < 2e-3
assert abs(shift_numeric / (np.pi**2 / 12) - 1) < 1e-2

# Temperature table: peak, detuned wavevector, coupled chains.
# The chains are modulated in phase; if the modulation alternates in sign
# between chains, growth continues to far lower temperature.
temperatures_K = [1000, 300, 100, 10, 1]
q_off = 1.01 * q_peak
hop_eV = 0.010
hop = hop_eV / EV
angles = np.pi * (np.arange(800) + 0.5) / 800
rows = []
for T_K in temperatures_K:
    T = T_K * HARTREE_PER_K
    mu = chemical_potential(T)
    peak = susceptibility(q_peak, T, mu)
    off = susceptibility(q_off, T, mu)
    coupled = np.mean([susceptibility(q_peak, T, mu + 2 * hop * np.cos(a))
                       for a in angles])
    rows.append((T_K, T / eF, peak, log_law(T), off, coupled))
    assert abs(np.pi * kF * (peak - log_law(T))) < (T / eF)**2 + 1e-9
slope = np.pi * kF * (rows[-1][2] - rows[-2][2]) / np.log(10)
assert abs(slope - 1) < 1e-6

T_cold = HARTREE_PER_K
mu_cold = chemical_potential(T_cold)
for q in (0.98 * q_peak, q_off):
    assert abs(susceptibility(q, T_cold, mu_cold)
               / zero_temperature(q, kF) - 1) < 1e-4
off_limit = zero_temperature(q_off, kF)
hop_limit = np.log(4 * eF / hop) / (np.pi * kF)
assert abs(rows[-1][5] / hop_limit - 1) < 1e-4

# Ring of finite length: explicit sum over its discrete wavevectors
ring_index = 1500
ring_length = 2 * np.pi * ring_index / kF


def ring_sum(T):
    mu = chemical_potential(T)
    p = 2 * np.pi * np.arange(1, 3 * ring_index) / ring_length
    pairs = (fermi(p - kF, T, mu) - fermi(p + kF, T, mu)) / (2 * kF * p)
    f = fermi(kF, T, mu)
    return 2 / ring_length * (f * (1 - f) / T + 2 * np.sum(pairs))


ring = {T_K: ring_sum(T_K * HARTREE_PER_K) for T_K in (300, 10, 1)}
continuum = {row[0]: row[2] for row in rows}
assert abs(ring[300] / continuum[300] - 1) < 1e-6
assert abs(ring[10] / continuum[10] - 1) < 0.03
assert abs(ring[1] / continuum[1] - 1) > 0.1
level_spacing_K = 2 * np.pi * kF / ring_length / HARTREE_PER_K

# Mean-field lattice distortion: coupling * pi*kF*Pi = 1
coupling = 0.15


def instability(T_K):
    T = T_K * HARTREE_PER_K
    pi_now = susceptibility(q_peak, T, chemical_potential(T))
    return coupling * np.pi * kF * pi_now - 1


T_distort = brentq(instability, 30, 1500)
T_distort_law = (8 * np.exp(np.euler_gamma) / np.pi * eF
                 * np.exp(-1 / coupling) / HARTREE_PER_K)
assert abs(T_distort / T_distort_law - 1) < 1e-3
density = 2 * kF / np.pi

print(f"Fermi wavevector kF = {kF:.3f} 1/bohr = {kF/BOHR_NM:.3f} 1/nm")
print(f"Fermi energy = {eF:.4f} hartree = {eF*EV:.3f} eV")
print(f"Fermi temperature = {eF/HARTREE_PER_K:.0f} K")
print(f"electron density = {density:.4f} 1/bohr")
print(f"prefactor 1/(pi kF) = {1/(np.pi*kF):.5f} 1/(hartree bohr)")
print(f"number 8 exp(gamma)/pi = {8*np.exp(np.euler_gamma)/np.pi:.5f}")
print(f"thermal mean of ln|x| = {log_mean:.6f}")
print(f"curvature of mean of ln|x+a| at a=0 = {curvature:.6f}")
print(f"coefficient c: numeric {c_numeric:.5f}, formula {c_formula:.5f}")
print(f"(mu/eF-1)/t^2: numeric {shift_numeric:.5f}, "
      f"formula {np.pi**2/12:.5f}")
print(f"Test at T = {T_test} hartree, V = {V:.0e} hartree; "
      "Pi in 1/(hartree bohr):")
print(f"  direct quadrature        {pi_quad:.6f}")
print(f"  induced density          {pi_diag:.6f}")
print(f"  free-energy change       {pi_energy:.6f}")
print(f"  thermal average of log   {pi_average:.6f}")
print("Pi(2kF,T) in 1/(hartree bohr), last column in 1/(eV nm):")
print("  T (K)    T/eF        computed   log law    computed")
for T_K, t, peak, law, off, coupled in rows:
    print(f"  {T_K:5d}  {t:.4e}  {peak:.6f}   {law:.6f}   "
          f"{peak*PER_EV_NM:.4f}")
print(f"gain per decade of cooling = {np.log(10)/(np.pi*kF):.5f} "
      "1/(hartree bohr)")
print(f"slope of pi kF Pi against ln(1/T), 10 K to 1 K = {slope:.7f}")
print("Where growth stops, Pi in 1/(hartree bohr):")
print("  T (K)   q = 1.01*2kF   coupled chains at 2kF, modulated in phase")
for T_K, t, peak, law, off, coupled in rows:
    print(f"  {T_K:5d}   {off:.5f}        {coupled:.5f}")
print(f"  T=0 formula: {off_limit:.5f} (detuned), {hop_limit:.5f} (coupled)")
print(f"interchain hopping = {hop_eV*1000:.0f} meV = "
      f"{hop/HARTREE_PER_K:.1f} K")
print(f"ring length = {ring_length*BOHR_NM:.1f} nm, "
      f"level spacing at eF = {level_spacing_K:.1f} K")
for T_K in ring:
    print(f"  ring Pi at {T_K} K = {ring[T_K]:.4f}, "
          f"continuum {continuum[T_K]:.4f} 1/(hartree bohr)")
print(f"Coulomb energy at mean spacing / Fermi energy = {density/eF:.2f}")
print(f"dimensionless lattice coupling = {coupling:.2f}")
print(f"mean-field distortion temperature = {T_distort:.2f} K, "
      f"log law {T_distort_law:.2f} K")
print("every check passed")
```

Output:

```
Fermi wavevector kF = 0.500 1/bohr = 9.449 1/nm
Fermi energy = 0.1250 hartree = 3.401 eV
Fermi temperature = 39472 K
electron density = 0.3183 1/bohr
prefactor 1/(pi kF) = 0.63662 1/(hartree bohr)
number 8 exp(gamma)/pi = 4.53546
thermal mean of ln|x| = -0.125633
curvature of mean of ln|x+a| at a=0 = 0.426278
coefficient c: numeric 0.34999, formula 0.34980
(mu/eF-1)/t^2: numeric 0.82274, formula 0.82247
Test at T = 0.01 hartree, V = 1e-04 hartree; Pi in 1/(hartree bohr):
  direct quadrature        2.568966
  induced density          2.568964
  free-energy change       2.568965
  thermal average of log   2.568966
Pi(2kF,T) in 1/(hartree bohr), last column in 1/(eV nm):
  T (K)    T/eF        computed   log law    computed
   1000  2.5334e-02  3.302332   3.302475   2.2933
    300  7.6003e-03  4.068935   4.068948   2.8257
    100  2.5334e-03  4.768345   4.768346   3.3114
     10  2.5334e-04  6.234218   6.234218   4.3294
      1  2.5334e-05  7.700089   7.700089   5.3474
gain per decade of cooling = 1.46587 1/(hartree bohr)
slope of pi kF Pi against ln(1/T), 10 K to 1 K = 1.0000000
Where growth stops, Pi in 1/(hartree bohr):
  T (K)   q = 1.01*2kF   coupled chains at 2kF, modulated in phase
   1000   3.20018        3.29869
    300   3.47014        4.03001
    100   3.36204        4.50181
     10   3.34293        4.59363
      1   3.34276        4.59363
  T=0 formula: 3.34276 (detuned), 4.59363 (coupled)
interchain hopping = 10 meV = 116.0 K
ring length = 997.5 nm, level spacing at eF = 52.6 K
  ring Pi at 300 K = 4.0689, continuum 4.0689 1/(hartree bohr)
  ring Pi at 10 K = 6.2955, continuum 6.2342 1/(hartree bohr)
  ring Pi at 1 K = 13.8407, continuum 7.7001 1/(hartree bohr)
Coulomb energy at mean spacing / Fermi energy = 2.55
dimensionless lattice coupling = 0.15
mean-field distortion temperature = 227.83 K, log law 227.83 K
every check passed
```
